**Level curvature, conductance and Gamma-only error in a disordered metal**

For a diffusive supercell of side $L$, the mean magnitude of the level curvature $c=d^2E/d\theta^2$ at zero twist is $2\hbar D/L^2$, where $D$ is the diffusion constant. Divided by the level spacing $\Delta$ per spin, it equals the conductance of the cube in units of $e^2/\hbar$. The program asserts agreement of the perturbation formula with twisted eigenvalues, and checks the curvature law on random matrices and on a tight-binding metal. It compares the curvatures with $D$ from velocity matrix elements and from density relaxation, within tolerances of 20% and 25%. The fitted exponents are −2.12 for the curvature and 0.88 for its ratio to the spacing, against −2 and 1. The measured snapshot-to-snapshot spreads of the Gamma-only count error in the 18 Å cell lie 5% and 8% below the winding-path prediction, within the asserted 30%. At $k_BT=0.1$ eV the diffusive formula puts the random, snapshot-to-snapshot part of the chemical-potential error at 1 meV rms for a side of about 29 Å; this last number is a prediction, not a measurement on the model. The formula leaves out the error that survives averaging over snapshots. Away from the band centre that error can be of comparable size, so a side of 29 Å does not bound the total error.

## Check in Python

```python
# Result under test: in a diffusive supercell of side L the level curvature
# c = d2E/dtheta2 at zero twist has mean |c| = 2 D/L^2 (hbar = 1), so that
# mean|c|/spacing = G/(e^2/hbar), G = conductance of the cube (two spins).
# The random (snapshot-to-snapshot) part of the Gamma-only error of a thermal
# level count is set by kT against D/L^2.
# Model: cubic lattice, hopping HOP, site energies uniform in a box of width W.
# Internally lengths are in site spacings and energies in eV; D means hbar*D.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(2024)
HOP, W, SITE = 1.0, 6.0, 3.0       # eV, eV, angstrom
HALF_WINDOW, NEAR = 1.0, 0.3       # eV: level window, pair-energy window


def hamiltonian(shape, onsite, twist=(0.0, 0.0, 0.0)):
    index = np.arange(onsite.size).reshape(shape)
    here = index.ravel()
    dtype = complex if np.any(twist) else float
    h = np.diag(onsite).astype(dtype)
    for axis in range(3):
        there = np.roll(index, -1, axis).ravel()
        phase = np.exp(1j * twist[axis] / shape[axis])
        if dtype is float:
            phase = 1.0
        h[here, there] -= HOP * phase
        h[there, here] -= HOP * np.conj(phase)
    return h


def disorder(n):
    return W * (rng.random(n) - 0.5)


def curvatures(side, energy, vec, axis):
    """Curvatures in the window, squared dH/dtheta elements, energy gaps."""
    n = energy.size
    inside = np.flatnonzero(abs(energy) < HALF_WINDOW)
    grid = vec.reshape(side, side, side, n)
    fwd = np.roll(grid, -1, axis).reshape(n, n)
    bwd = np.roll(grid, 1, axis).reshape(n, n)
    left = vec[:, inside]
    v2 = (left.T @ (fwd - bwd) * HOP / side) ** 2
    second = np.sum(left * (fwd + bwd)[:, inside], axis=0) * HOP / side**2
    gap = energy[inside][:, None] - energy[None, :]
    gap[np.arange(inside.size), inside] = np.inf
    return second + 2 * np.sum(v2 / gap, axis=1), v2, gap


# --- perturbation formula against eigenvalues at a small twist
site_energy = disorder(216)
e0, vec0 = np.linalg.eigh(hamiltonian((6, 6, 6), site_energy))
small = 1e-3
e1 = np.linalg.eigvalsh(hamiltonian((6, 6, 6), site_energy, (small, 0, 0)))
c_formula = curvatures(6, e0, vec0, 0)[0]
c_difference = (2 * (e1 - e0) / small**2)[abs(e0) < HALF_WINDOW]
assert np.allclose(c_formula, c_difference, rtol=1e-2, atol=1e-5)

# --- integration lemma for 2x2 symmetric X with density det(1+X^2)^-2
angle = (np.arange(800) + 0.5) * np.pi / 800 - np.pi / 2
y, w = np.meshgrid(np.tan(angle), np.tan(angle), indexing="ij")


def marginal(x):
    det = (1 - x * y + w**2) ** 2 + (x + y) ** 2
    return np.sum((1 + y**2) * (1 + w**2) / det**2)


lemma_ratio = marginal(1.0) / marginal(0.0)
assert abs(lemma_ratio - 2**-1.5) < 1e-3

# --- curvature law on Gaussian random matrices, central levels only
size, draws = 60, 1200
raw = rng.normal(size=(draws, size, size))
levels = np.linalg.eigvalsh((raw + raw.transpose(0, 2, 1)) / np.sqrt(2))
scaled = []
for n in range(27, 33):
    others = np.delete(levels, n, axis=1)
    coupling2 = rng.normal(size=others.shape) ** 2
    c = 2 * np.sum(coupling2 / (levels[:, n:n + 1] - others), axis=1)
    scaled.append(c / (2 * np.pi / (np.pi / np.sqrt(size))))
scaled = abs(np.concatenate(scaled))
rm_mean, rm_fraction = scaled.mean(), np.mean(scaled < 1)
assert abs(rm_mean - 1) < 0.12      # slowly converging mean, heavy tail
assert abs(rm_fraction - 1 / np.sqrt(2)) < 0.03

# --- disordered metal: curvature, spacing and velocity elements
sides, samples = [6, 8, 10], [60, 20, 6]
results = {}
moved = []
for side, count in zip(sides, samples):
    all_c, near_sum, near_count, row_v2, in_window = [], 0.0, 0, [], 0
    for _ in range(count):
        eps = disorder(side**3)
        energy, vec = np.linalg.eigh(hamiltonian((side,) * 3, eps))
        inside = abs(energy) < HALF_WINDOW
        in_window += inside.sum()
        for axis in range(3):
            c, v2, gap = curvatures(side, energy, vec, axis)
            near = abs(gap) < NEAR
            all_c.append(c)
            near_sum += v2[near].sum()
            near_count += near.sum()
            row_v2.append(v2.sum(axis=1).mean() * side**2)
        if side == 6:
            anti = np.linalg.eigvalsh(
                hamiltonian((6, 6, 6), eps, (np.pi, 0, 0)))
            moved.append(abs(anti - energy)[inside])
    all_c = abs(np.concatenate(all_c))
    spacing = 2 * HALF_WINDOW * count / in_window
    v2_mean = near_sum / near_count
    gamma = 2 * np.pi * v2_mean / spacing
    results[side] = dict(
        c=all_c.mean(), median=np.median(all_c), spacing=spacing,
        D=np.pi * side**2 * v2_mean / spacing,
        fraction=np.mean(all_c < gamma), vx=np.sqrt(np.mean(row_v2)))

# --- D from relaxation of a density wave in an elongated cell
shape = (18, 7, 7)
q = 2 * np.pi / shape[0]
x_site = np.repeat(np.arange(shape[0]), shape[1] * shape[2])
times = np.array([3.0, 9.0])
relax = np.zeros(2)
for _ in range(3):
    energy, vec = np.linalg.eigh(hamiltonian(shape, disorder(x_site.size)))
    left = vec[:, abs(energy) < HALF_WINDOW]
    weight = sum((left.T @ (f(q * x_site)[:, None] * vec)) ** 2
                 for f in (np.cos, np.sin))
    gap = energy[abs(energy) < HALF_WINDOW][:, None] - energy
    relax += [np.sum(weight * np.cos(gap * t)) for t in times]
D_density = np.log(relax[0] / relax[1]) / (q**2 * (times[1] - times[0]))

# Tolerances cover corrections of relative order 1/g and l/L in small cells.
for side in sides:
    r = results[side]
    assert abs(r["c"] * side**2 / (2 * r["D"]) - 1) < 0.20
    assert abs(r["c"] * side**2 / (2 * D_density) - 1) < 0.25
    assert abs(r["fraction"] - 1 / np.sqrt(2)) < 0.06
log_side = np.log(sides)
slope_c = np.polyfit(log_side, np.log([results[s]["c"] for s in sides]), 1)[0]
slope_ratio = np.polyfit(log_side, np.log(
    [results[s]["c"] / results[s]["spacing"] for s in sides]), 1)[0]
assert abs(slope_c + 2) < 0.3 and abs(slope_ratio - 1) < 0.3

# --- levels do not follow the parabola out to the antiperiodic twist
real_move = np.concatenate(moved).mean()
parabola_move = 0.5 * np.pi**2 * results[6]["c"]
assert real_move < 0.3 * parabola_move

# --- winding-path prediction: random Gamma-only error of a thermal count
wind = np.array(np.meshgrid(*[np.arange(-6, 7)] * 3)).reshape(3, -1)
wind2 = np.sum(wind**2, axis=0)
full_average = (wind2 > 0).astype(float)
shifted_grid = 1 - np.prod(np.cos(wind * np.pi / 2), axis=0)


def count_variance(side, diff, kt, response):
    t = np.geomspace(0.003 * side**2 / diff, 30 / (np.pi * kt), 400)
    total = np.zeros_like(t)
    for k2 in np.unique(wind2):
        strength = np.sum(response[wind2 == k2] ** 2)
        total += strength * np.exp(-k2 * side**2 / (4 * diff * t))
    total *= (side**2 / (4 * np.pi * diff * t)) ** 1.5
    thermal = (np.pi * kt / np.sinh(np.pi * kt * t)) ** 2
    return trapezoid(t * thermal * total * t, np.log(t)) / np.pi**2


mu = np.linspace(-0.9, 0.9, 7)
fine_mu = np.linspace(-0.5, 0.5, 501)
temperatures = [0.03, 0.06]
errors = {kt: [] for kt in temperatures}
mu_shift = []
for _ in range(80):
    eps = disorder(216)
    at_gamma = np.linalg.eigvalsh(hamiltonian((6, 6, 6), eps))
    twisted = np.concatenate([np.linalg.eigvalsh(hamiltonian(
        (6, 6, 6), eps, (np.pi / 2, a * np.pi / 2, b * np.pi / 2)))
        for a in (1, -1) for b in (1, -1)])
    for kt in temperatures:
        n_gamma = expit((mu[:, None] - at_gamma) / kt).sum(axis=1)
        n_twist = expit((mu[:, None] - twisted) / kt).sum(axis=1) / 4
        errors[kt].append(n_gamma - n_twist)
    n_fine = expit((fine_mu[:, None] - at_gamma) / kt).sum(axis=1)
    mu_shift.append(np.interp(n_twist[3], n_fine, fine_mu))
measured, predicted = {}, {}
for kt in temperatures:
    measured[kt] = np.sqrt(np.var(errors[kt], axis=0, ddof=1).mean())
    predicted[kt] = np.sqrt(
        count_variance(6, results[6]["D"], kt, shifted_grid))
    # leading order in 1/g, l/L and kT times the scattering time
    assert abs(measured[kt] / predicted[kt] - 1) < 0.30
assert measured[0.06] < measured[0.03]
shift_measured = np.std(mu_shift, ddof=1)
shift_linear = results[6]["spacing"] * np.std(
    np.array(errors[0.06])[:, 3], ddof=1)
assert abs(shift_measured / shift_linear - 1) < 0.20

# --- large-cell closed form against the full integral
D, kT = results[10]["D"], 0.1
L_T = np.sqrt(D / (2 * np.pi * kT))
big = 22 * L_T
closed = (24 * kT**2 * (big**2 / (4 * np.pi * D)) ** 1.5
          / np.sqrt(2 * kT) * np.exp(-big / L_T))
assert abs(closed / count_variance(big, D, kT, full_average) - 1) < 0.01


def potential_error(side):
    spacing = results[10]["spacing"] * (10 / side) ** 3
    return spacing * np.sqrt(count_variance(side, D, kT, full_average))


side_1mev = brentq(lambda s: potential_error(s) - 1e-3, 4, 40)
density = 1 / (results[10]["spacing"] * 1000 * SITE**3)
hbar_ev = const.hbar / const.e
conductivity = 2 * const.e**2 / const.hbar * density * D * SITE**2 * 1e10
path = np.sqrt(3) * D / results[10]["vx"] * SITE

print(f"hopping {HOP:.1f} eV, disorder width {W:.1f} eV, site {SITE:.1f} A")
print(f"level window: +/- {HALF_WINDOW:.1f} eV; pair gap < {NEAR:.1f} eV")
print(f"lemma ratio, quadrature: {lemma_ratio:.5f}; law: {2**-1.5:.5f}")
print(f"random matrices: mean |c|/gamma = {rm_mean:.3f} (law 1)")
print(f"random matrices: fraction |c|<gamma = {rm_fraction:.3f} (law 0.707)")
for side in sides:
    r = results[side]
    print(f"L = {side * SITE:.0f} A: mean |c| = {r['c']:.5f} eV, "
          f"median |c| = {r['median']:.5f} eV")
    print(f"  spacing = {r['spacing']:.5f} eV, "
          f"mean|c|/spacing = {r['c'] / r['spacing']:.3f}")
    print(f"  hbar*D from velocities = {r['D'] * SITE**2:.3f} eV A^2, "
          f"2D/L^2 = {2 * r['D'] / side**2:.5f} eV")
    print(f"  G/(e^2/hbar) = {2 * r['D'] / side**2 / r['spacing']:.3f}, "
          f"fraction |c|<gamma = {r['fraction']:.3f}")
print(f"hbar*D from density relaxation = {D_density * SITE**2:.3f} eV A^2")
print(f"exponent of mean |c| in L: {slope_c:.3f} (law -2)")
print(f"exponent of mean|c|/spacing in L: {slope_ratio:.3f} (law 1)")
print(f"D, 30 A cell = {D * SITE**2 / hbar_ev * 1e-16:.3f} cm^2/s")
print(f"conductivity, 30 A cell = {conductivity:.3e} S/m")
print(f"mean free path, 30 A cell = {path:.2f} A")
print(f"18 A, twist 0 to pi: mean level move = {real_move:.5f} eV")
print(f"18 A, parabolic extrapolation = {parabola_move:.5f} eV")
for kt in temperatures:
    print(f"18 A, kT = {kt:.2f} eV: random rms count error per spin = "
          f"{measured[kt]:.4f}, predicted {predicted[kt]:.4f}")
print(f"18 A, kT = 0.06 eV: random rms mu error = {shift_measured:.5f} eV, "
      f"spacing*count error = {shift_linear:.5f} eV")
print(f"kT = {kT:.2f} eV = {kT * const.e / const.k:.0f} K; "
      f"thermal length L_T = {L_T * SITE:.2f} A")
print("Predicted random Gamma-only error against full twist average, this kT:")
for side in (6, 8, 10, 12):
    rms = np.sqrt(count_variance(side, D, kT, full_average))
    print(f"  L = {side * SITE:.0f} A: D/L^2 = {D / side**2:.5f} eV, "
          f"count {rms:.5f}, mu {1000 * potential_error(side):.4f} meV")
print(f"side for 1 meV random rms mu error = {side_1mev * SITE:.1f} A")
print("OK")
```

Printed output:

```
hopping 1.0 eV, disorder width 6.0 eV, site 3.0 A
level window: +/- 1.0 eV; pair gap < 0.3 eV
lemma ratio, quadrature: 0.35355; law: 0.35355
random matrices: mean |c|/gamma = 0.938 (law 1)
random matrices: fraction |c|<gamma = 0.721 (law 0.707)
L = 18 A: mean |c| = 0.06479 eV, median |c| = 0.03801 eV
  spacing = 0.04205 eV, mean|c|/spacing = 1.541
  hbar*D from velocities = 10.656 eV A^2, 2D/L^2 = 0.06578 eV
  G/(e^2/hbar) = 1.564, fraction |c|<gamma = 0.706
L = 24 A: mean |c| = 0.03800 eV, median |c| = 0.02154 eV
  spacing = 0.01761 eV, mean|c|/spacing = 2.159
  hbar*D from velocities = 10.898 eV A^2, 2D/L^2 = 0.03784 eV
  G/(e^2/hbar) = 2.149, fraction |c|<gamma = 0.706
L = 30 A: mean |c| = 0.02174 eV, median |c| = 0.01361 eV
  spacing = 0.00906 eV, mean|c|/spacing = 2.399
  hbar*D from velocities = 10.558 eV A^2, 2D/L^2 = 0.02346 eV
  G/(e^2/hbar) = 2.589, fraction |c|<gamma = 0.700
hbar*D from density relaxation = 10.311 eV A^2
exponent of mean |c| in L: -2.124 (law -2)
exponent of mean|c|/spacing in L: 0.881 (law 1)
D, 30 A cell = 1.604 cm^2/s
conductivity, 30 A cell = 2.100e+05 S/m
mean free path, 30 A cell = 4.16 A
18 A, twist 0 to pi: mean level move = 0.02538 eV
18 A, parabolic extrapolation = 0.31971 eV
18 A, kT = 0.03 eV: random rms count error per spin = 0.3650, predicted 0.3859
18 A, kT = 0.06 eV: random rms count error per spin = 0.2674, predicted 0.2904
18 A, kT = 0.06 eV: random rms mu error = 0.01187 eV, spacing*count error = 0.01194 eV
kT = 0.10 eV = 1160 K; thermal length L_T = 4.10 A
Predicted random Gamma-only error against full twist average, this kT:
  L = 18 A: D/L^2 = 0.03259 eV, count 0.21405, mu 8.9818 meV
  L = 24 A: D/L^2 = 0.01833 eV, count 0.13799, mu 2.4427 meV
  L = 30 A: D/L^2 = 0.01173 eV, count 0.08629, mu 0.7821 meV
  L = 36 A: D/L^2 = 0.00815 eV, count 0.05249, mu 0.2753 meV
side for 1 meV random rms mu error = 28.7 A
OK
```
